VARIATIONAL GROUND STATE OF A DONOR IN AN ELLIPSOIDAL VALLEY

1. Premises and units

One electron is bound to a singly charged donor at the origin. Its state is described by an envelope F(x, y, z) built from one conduction-band valley. The premises are:

(i) The valley is parabolic and ellipsoidal, with transverse mass mₜ along x and y and longitudinal mass mₗ along z, where mₗ > mₜ.
(ii) The crystal is cubic, so a scalar static dielectric constant ε screens the donor charge. The potential is −e²/(4πε₀εr) at every r.
(iii) Coupling to other valleys and any short-range donor potential are left out.

Energies are counted from the valley minimum. The Hamiltonian is

H = −(ħ²/2mₜ)(∂ₓ² + ∂ᵧ²) − (ħ²/2mₗ)∂_z² − e²/(4πε₀εr).

Take as units of length and energy the transverse Bohr radius and the transverse Rydberg:

aₜ = 4πε₀εħ²/(mₜe²),  Rₜ = ħ²/(2mₜaₜ²).

The definition of aₜ gives e²/(4πε₀ε) = ħ²/(mₜaₜ) = 2Rₜaₜ. With lengths in aₜ and energies in Rₜ,

H = −(∂ₓ² + ∂ᵧ² + γ∂_z²) − 2/r,  γ = mₜ/mₗ,  0 < γ < 1.

All lengths and energies below are in these units until section 8. Write ρ² = x² + y² and r² = ρ² + z². For real F, integration by parts turns the expectation value of H into Q[F]/N[F], with

Q[F] = ∫ [(∂ₓF)² + (∂ᵧF)² + γ(∂_zF)² − 2F²/r] d³r,  N[F] = ∫ F² d³r.

The lowest energy E₀(γ) is the infimum of Q/N over all F with finite N and finite gradient integral. Each trial function therefore gives an upper bound to E₀.

2. Energy of the trial function

The trial function is

F = exp[−(ρ²/a² + z²/b²)^(1/2)],  a, b > 0.

Substitute x = a s₁, y = a s₂, z = b s₃, and let s = |s|. Then F = e^(−s) and d³r = a²b d³s.

Norm:

N = a²b ∫₀^∞ 4πs² e^(−2s) ds = πa²b.

Kinetic energy: ∂ₓF = −(s₁/(a s)) e^(−s). The angular average of s₁²/s² is 1/3, so

∫ (∂ₓF)² d³r = (a²b/a²)(1/3) ∫ e^(−2s) d³s = N/(3a²).

The y term has the same value. The z term is γN/(3b²). Together they give

T = (1/3)(2/a² + γ/b²).

Potential energy: let μ = s₃/s. Then r = s[a²(1 − μ²) + b²μ²]^(1/2), and

∫ (2F²/r) d³r = 2a²b · 2π ∫₀^∞ s e^(−2s) ds ∫₋₁¹ dμ/[a² − (a² − b²)μ²]^(1/2).

The radial integral is 1/4. The integrand in μ is even, so division by N leaves

V = −2 ∫₀¹ dμ/[a² − (a² − b²)μ²]^(1/2).

For b < a the integral is elementary:

V = −2 arcsin[(1 − b²/a²)^(1/2)]/(a² − b²)^(1/2).

The energy of the trial function is thus, for b < a,

E(a, b) = (1/3)(2/a² + γ/b²) − 2 arcsin[(1 − b²/a²)^(1/2)]/(a² − b²)^(1/2).

At b = a the integral gives V = −2/a, which is also the limit of the arcsine form.

3. Minimum over the size at fixed shape

Let β = b/a and define

K(β) = (2 + γ/β²)/3,  g(β) = ∫₀¹ dμ/[1 − (1 − β²)μ²]^(1/2).

Then E = K/a² − 2g/a. Completing the square,

E = K(1/a − g/K)² − g²/K.

At fixed β the minimum lies at a = K/g and equals −g²/K. There T = K/a² = g²/K = −E, which is the virial relation. What remains is to maximise

B(β) = g²/K = 3g²/(2 + γ/β²).

For a spherical envelope β = 1, g = 1 and E = −3/(2 + γ).

4. Two lower bounds

These bounds serve to exclude β > 1, and later to bracket E₀. Let φ > 0 satisfy −∇²φ − (2/d)φ = −κ²φ, where d is the distance from the origin in two or three dimensions. Two solutions are

three dimensions: φ = e^(−d), κ = 1,
two dimensions: φ = e^(−2d), κ = 2.

The first follows from ∇²φ = φ″ + 2φ′/d = (1 − 2/d)φ. The second follows from ∇²φ = φ″ + φ′/d = (4 − 2/d)φ.

Take a smooth real u of bounded support and write u = φw. The product rule gives

|∇u|² = φ²|∇w|² + ∇·(φw²∇φ) − φw²∇²φ.

Integrate outside a small circle or sphere about the origin. The flux of φw²∇φ through it vanishes as its radius goes to zero, because the vector is bounded there. Since −φw²∇²φ = (2/d − κ²)u²,

∫ (|∇u|² − 2u²/d) = ∫ φ²|∇w|² − κ² ∫ u² ≥ −κ² ∫ u².

By density the consequences below extend to all admissible F. Mark Q by its value of γ.

γ = 1: the three-dimensional bound reads Q₁[F] ≥ −N[F].

γ = 0: apply the two-dimensional bound in each plane of constant z. Since 1/r ≤ 1/ρ, this gives Q₀[F] ≥ −4N[F].

5. The optimal shape is oblate

For β > 1 the integrand of g is below 1 when μ > 0, so g < 1. In addition, Q₁ ≥ −N applied to the trial function at γ = 1 gives 3g² ≤ 2 + 1/β². Combine the two inequalities with weights 1 − γ and γ:

(2 + γ)g² = (1 − γ)·2g² + γ·3g² < (1 − γ)·2 + γ(2 + 1/β²) = 2 + γ/β².

Hence B(β) < 3/(2 + γ) = B(1) for every β > 1. The maximum of B is to be sought in 0 < β ≤ 1.

6. Minimum over the shape

Set β = cos θ with 0 < θ < π/2. The arcsine in E is then θ, and g = θ/sin θ. Abbreviate

D(θ) = θ − sin θ cos θ,  M(θ) = sin θ − θ cos θ.

Both vanish at θ = 0 and have positive derivatives, D′ = 2 sin²θ and M′ = θ sin θ. Both are therefore positive. The function to maximise is

B = 3θ² cos²θ/[sin²θ (2cos²θ + γ)].

Half its logarithmic derivative is

B′/(2B) = 1/θ − tan θ − cot θ + 2 sin θ cos θ/(2cos²θ + γ).

Use tan θ + cot θ = 1/(sin θ cos θ) and put all terms over one denominator:

B′/(2B) = [2θ sin²θ cos²θ − D(2cos²θ + γ)]/[θ sin θ cos θ (2cos²θ + γ)].

In the numerator,

2θ sin²θ cos²θ − 2D cos²θ = 2cos²θ (sin θ cos θ − θ cos²θ) = 2M cos³θ.

With the definition

Γ(θ) = 2M cos³θ/D,

the derivative becomes

B′/(2B) = D[Γ(θ) − γ]/[θ sin θ cos θ (2cos²θ + γ)].

A stationary shape satisfies Γ(θ) = γ. To show that there is one such shape, let P = M cos θ. Differentiation gives

P′ = 2θ sin θ cos θ − sin²θ = 2 sin²θ (θ cot θ − 1/2).

Because D′ = 2 sin²θ and P(0) = D(0) = 0, the ratio P/D is the average of q(t) = t cot t − 1/2 over 0 < t < θ with weight 2 sin²t. Now q′(t) = −D(t)/sin²t < 0, so this average falls strictly as θ grows. It is positive because M and cos θ are positive. The factor 2cos²θ also falls, hence Γ = 2cos²θ · P/D falls strictly.

At θ → 0, q → 1/2 and Γ → 1. At θ → π/2, Γ → 0. So for each γ between 0 and 1 the equation Γ(θ) = γ has one root. B rises before the root and falls after it, which makes the root the maximum of B and the minimum of E.

At the root the numerator above vanishes, so 2cos²θ + γ = 2θ sin²θ cos²θ/D. Inserting this in B and in a = K/g gives the result in parametric form:

γ = 2cos³θ (sin θ − θ cos θ)/(θ − sin θ cos θ)

E_min = −3θ(θ − sin θ cos θ)/(2 sin⁴θ)

a = 2 sin³θ/[3(θ − sin θ cos θ)],  b = a cos θ.

For θ → 0, D = 2θ³/3 to leading order. Then γ → 1, a → 1, b → 1 and E_min → −1, the isotropic hydrogen values.

7. The limit γ → 0 and a bracket for E₀

Since Γ is continuous and falls to 0 at π/2, the root tends to π/2 as γ → 0. Therefore

E_min → −3π²/8 = −3.70,  a → 4/(3π),  b → 0.

The approach follows from θ = π/2 − η with small η. The parametric formulas become

γ = (4/π)η³[1 + O(η)],
E_min = −(3/2)(π/2 − η)(π/2 − 2η) + O(η²) = −3π²/8 + (9π/4)η + O(η²).

Eliminating η,

E_min = −3π²/8 + (9π/4)(πγ/4)^(1/3) + O(γ^(2/3)).

The lowest energy E₀ itself has the limit −4. From below, Q ≥ Q₀ ≥ −4N for every γ > 0. From above, use the product trial function e^(−2ρ) e^(−|z|/c). Its kinetic energy is 4 + γ/c². As c → 0, the average of 2/r rises to that of 2/ρ by monotone convergence, and the latter is

∫₀^∞ 2e^(−4ρ) dρ / ∫₀^∞ ρe^(−4ρ) dρ = 8.

With c = γ^(1/4), the term γ/c² = γ^(1/2) also vanishes as γ → 0. The upper bound tends to 4 − 8 = −4, so E₀ → −4. In this limit the ellipsoidal trial function yields the fraction 3π²/32 = 0.925 of the binding energy.

At finite γ, the identity Q = (1 − γ)Q₀ + γQ₁ and the two bounds of section 4 give Q ≥ −[4(1 − γ) + γ]N. Together with the variational upper bound,

−4 + 3γ ≤ E₀(γ) ≤ E_min(γ).

8. Illustration: an L-valley donor in GaSb

Let z be the ⟨111⟩ axis of one L valley. The static dielectric constant is ε = 15.7 (300 K, compiled value, Rakita 2019). The masses are assumed: mₜ = 0.1 mₑ and mₗ = 1.2 mₑ. The energies and radii below are therefore those of the model, with energies counted from the L minimum.

Units:
γ = 0.0833
aₜ = 8.31 nm
Rₜ = 5.52 meV

Optimal shape: the root of Γ(θ) = γ is θ = 1.139 rad, so b/a = cos θ = 0.418.

Radii:
a = 0.658 aₜ = 5.47 nm
b = 0.275 aₜ = 2.29 nm

Energy:
E_min = −1.91 Rₜ = −10.5 meV

The spherical envelope with the same masses gives −3Rₜ/(2 + γ) = −7.95 meV. Letting the envelope flatten along the heavy-mass axis lowers the variational energy by 2.57 meV.

The bracket of section 7 places the binding energy −E₀ of this model between 10.5 meV and 20.7 meV. The variational binding energy of the L-valley donor is 10.5 meV.